# Spurious Band-Edge Shifts from a Two Percent Biaxial Mismatch in Supercells: a numerical check

```python
"""
Linear estimate: forcing two layers S and L (free lattice constants a_S and
a_L = (1+delta) a_S) into one cell changes the offset E(L)-E(S) by
    2 D_L e_L - 2 D_S e_S   (= -2 D delta for equal D, to first order),
where e is linear biaxial strain and D = dE/d(areal strain), vacuum reference.
A real-space tight-binding bilayer, built to have these D, is diagonalized in
forced, moire and rotated cells. This shows the size of the model's second-order
strain terms and level repulsion; it is not an independent test of the estimate. Local moire relaxation is solved separately.
Energies in eV, lengths in nm. Parameters are round, rough values in the regime
of semiconducting transition-metal dichalcogenide monolayers. The weak interlayer
coupling suits their zone-corner edges, not the zone-centre valence states.
"""
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix, diags, bmat
from scipy.sparse.linalg import eigsh
from scipy.spatial import cKDTree

ROOT3 = np.sqrt(3.0)
delta = 0.02
a_small = 0.320
a_large = a_small * (1 + delta)
D_cond, D_val = -6.0, -2.0
offset_size = 0.20
cond_small, val_small = -4.2, -6.0
hop_size = 0.5          # in-plane hopping at the free lattice constant
decay_power = 5         # hopping and site terms fall as distance**-5
coupling = 0.005        # between uniform states, 51:50 cell (5.7-5.9 meV in forced cells)
coupling_width = 0.12   # lateral width of the interlayer hopping


def layer_sites(n, m, length):
    """Triangular-lattice sites in a cell with first vector n*a1 + m*a2."""
    count = n * n + n * m + m * m
    i, j = np.meshgrid(np.arange(-m, n + 1), np.arange(0, n + 2 * m + 1))
    numer = np.stack([(i * (n + m) + j * m) % count,
                      (j * n - i * m) % count], axis=-1).reshape(-1, 2)
    frac = np.unique(numer, axis=0) / count
    assert len(frac) == count
    return length * np.column_stack([frac[:, 0] + frac[:, 1] / 2,
                                     frac[:, 1] * ROOT3 / 2])


def periodic_pairs(first, second, length, reach):
    images = np.concatenate([
        second + length * np.array([s + t / 2, t * ROOT3 / 2])
        for s in (-1, 0, 1) for t in (-1, 0, 1)])
    near = cKDTree(first).sparse_distance_matrix(
        cKDTree(images), reach, output_type="ndarray")
    return near["i"], near["j"] % len(second), near["v"]


def bilayer_edges(cell_s, cell_l, length, kind, free_edges, potentials):
    """Edges of S and L; kind=+1: conduction minimum, -1: valence maximum."""
    sites = [layer_sites(*cell_s, length), layer_sites(*cell_l, length)]
    blocks = []
    for pts, a_free, edge, D in zip(sites, (a_small, a_large),
                                    free_edges, potentials):
        i, j, r = periodic_pairs(pts, pts, length, 1.3 * a_free)
        keep = r > 1e-6
        i, j, r = i[keep], j[keep], r[keep]
        assert np.all(np.bincount(i, minlength=len(pts)) == 6)
        scale = (a_free / r) ** decay_power
        hop = -kind * hop_size
        total = -2 * D / (6 * decay_power)   # site term plus hopping, per bond
        site_term = total - hop
        diagonal = edge - 6 * total + site_term * np.bincount(
            i, weights=scale, minlength=len(pts))
        blocks.append(coo_matrix((hop * scale, (i, j)),
                                 shape=(len(pts), len(pts))) + diags(diagonal))
    i, j, r = periodic_pairs(sites[0], sites[1], length, 0.5)
    cell_area = ROOT3 / 2 * a_small * a_large
    strength = coupling * cell_area / (2 * np.pi * coupling_width ** 2)
    inter = coo_matrix((strength * np.exp(-r ** 2 / (2 * coupling_width ** 2)),
                        (i, j)), shape=(len(sites[0]), len(sites[1])))
    ham = kind * bmat([[blocks[0], inter], [inter.T, blocks[1]]], format="csc")
    size = ham.shape[0]
    if size < 500:
        values, states = np.linalg.eigh(ham.toarray())
    else:
        below = min(kind * e for e in free_edges) - 0.03
        start = np.random.default_rng(1).normal(size=size)
        values, states = eigsh(ham, k=120, sigma=below, which="LM", v0=start)
    n_s = len(sites[0])
    weight_s = np.abs(states[:n_s].sum(axis=0)) ** 2 / n_s
    weight_l = np.abs(states[n_s:].sum(axis=0)) ** 2 / (size - n_s)
    edge_s = values[np.argmax(weight_s)]
    edge_l = values[np.argmax(weight_l)]
    # the lower of the two uniform states is the lowest state of ham
    assert abs(values.min() - min(edge_s, edge_l)) < 1e-6
    return kind * edge_s, kind * edge_l


def alignment(cond_offset, val_offset):
    electron = "S" if cond_offset > 0 else "L"
    hole = "L" if val_offset > 0 else "S"
    name = "type I" if electron == hole else "type II"
    return f"{name}, electron in {electron}, hole in {hole}"


def linear_offset(free_offset, D_s, D_l, common):
    e_s, e_l = common / a_small - 1, common / a_large - 1
    return free_offset + 2 * D_l * e_l - 2 * D_s * e_s


print(f"free lattice constants S, L: {a_small:.4f}, {a_large:.4f} nm")
print(f"deformation potentials cond, val: {D_cond:.1f}, {D_val:.1f} eV")
print(f"model free edges of S, cond, val: {cond_small:.1f}, {val_small:.1f} eV")
strain_l = a_small / a_large - 1
print(f"strain if S is forced: {100*delta:.3f} %; if L: {100*strain_l:.3f} %")
for label, D in (("cond", D_cond), ("val", D_val)):
    print(f"{label} edge shift, S stretched: {2*D*delta:+.4f} eV; "
          f"L compressed: {2*D*strain_l:+.4f} eV")
print(f"gap shift of stretched S: {2*(D_cond-D_val)*delta:+.4f} eV")
print(f"cond shift / offset: {abs(2*D_cond*delta)/offset_size:.2f}; "
      f"val: {abs(2*D_val*delta)/offset_size:.2f}")
print(f"strain giving a 0.2 eV cond shift: "
      f"{100*offset_size/(2*abs(D_cond)):.2f} %")

# Forced cells and the full moire cell, for both signs of the free offset
choices = (("S", a_large), ("L", a_small), ("both", (a_small + a_large) / 2))
for sign in (1, -1):
    free = sign * offset_size
    bands = ((1, cond_small, D_cond), (-1, val_small, D_val))
    moire = []
    for kind, edge, D in bands:
        s, l = bilayer_edges((51, 0), (50, 0), 51 * a_small, kind,
                             (edge, edge + free), (D, D))
        moire.append(l - s)
        assert abs(l - s - free) < 0.002   # weak hybridization only
    print(f"FREE OFFSET {free:+.2f} eV: {alignment(free, free)}")
    print(f" 51:50 cell, offsets cond, val: {moire[0]:+.4f}, "
          f"{moire[1]:+.4f} eV")
    for label, common in choices:
        found, expected = [], []
        for kind, edge, D in bands:
            s, l = bilayer_edges((6, 0), (6, 0), 6 * common, kind,
                                 (edge, edge + free), (D, D))
            guess = linear_offset(free, D, D, common)
            # allowance: second-order strain (a few %) and level repulsion
            assert abs(l - s - guess) < 0.08 * abs(guess - free) + 0.004
            found.append(l - s)
            expected.append(guess)
        print(f" strain on {label}: linear {expected[0]:+.4f}, "
              f"{expected[1]:+.4f}; model {found[0]:+.4f}, {found[1]:+.4f} eV")
        print(f"   model alignment: {alignment(*found)}")

# Unequal deformation potentials: the result now depends on the sharing
D_other = -4.0
print(f"unequal D test, cond D of S, L: {D_cond:.1f}, {D_other:.1f} eV")
for label, common in choices:
    s, l = bilayer_edges((6, 0), (6, 0), 6 * common, 1,
                         (cond_small, cond_small + offset_size),
                         (D_cond, D_other))
    guess = linear_offset(offset_size, D_cond, D_other, common)
    assert abs(l - s - guess) < 0.08 * abs(guess - offset_size) + 0.004
    print(f" strain on {label}: offset error linear {guess-offset_size:+.4f}, "
          f"model {l-s-offset_size:+.4f} eV")

# Smallest rotated coincidence cell with residual strain below 0.2 percent
cells = {}
for n in range(1, 9):
    for m in range(0, n + 1):
        cells.setdefault(n * n + n * m + m * m, (n, m))
candidates = []
for count_s, cell_s in cells.items():
    for count_l, cell_l in cells.items():
        residual = np.sqrt(count_s / count_l) * a_small / a_large - 1
        if abs(residual) < 0.002:
            candidates.append((count_s + count_l, residual, cell_s, cell_l))
total_cells, residual, cell_s, cell_l = min(candidates)
length = a_small * np.sqrt(cell_s[0]**2 + cell_s[0]*cell_s[1] + cell_s[1]**2)
s, l = bilayer_edges(cell_s, cell_l, length, 1,
                     (cond_small, cond_small + offset_size), (D_cond, D_cond))
rotated_error = 2 * D_cond * residual
assert abs(l - s - offset_size - rotated_error) < 0.003
angles = [np.degrees(np.arctan2(ROOT3 * m, 2 * n + m))
          for n, m in (cell_s, cell_l)]
print(f"rotated cell S{cell_s}, L{cell_l}: twist "
      f"{abs(angles[1]-angles[0]):.2f} deg, {3*total_cells} atoms")
print(f" residual strain on L {100*residual:.3f} %, cond offset error: "
      f"linear {rotated_error:+.4f}, model {l-s-offset_size:+.4f} eV")
print(f"unrotated 51:50 cell: {3*(51**2+50**2)} atoms, "
      f"period {51*a_small:.2f} nm")

# A second conduction valley can become the edge under compression
valley_gap, D_second = 0.10, -2.0
crossing = valley_gap / (2 * (D_cond - D_second))
scan = np.linspace(0, -0.03, 3001)
levels = np.array([2 * D_cond * scan, valley_gap + 2 * D_second * scan])
switched = scan[np.argmax(np.argmin(levels, axis=0) == 1)]
assert abs(switched - crossing) < 2e-5
edge_shift = min(2 * D_cond * strain_l, valley_gap + 2 * D_second * strain_l)
print(f"second valley, linear law: {valley_gap:.2f} eV above, D = {D_second:.1f} eV, "
      f"crossing at {100*crossing:.2f} %")
print(f" cond edge shift of compressed L with it: {edge_shift:+.4f} eV; "
      f"offset -0.2 becomes {-offset_size+edge_shift:+.4f} eV")

# Local strain: u = u_L - u_S relaxes in the registry energy, with the mean
# lattice constants fixed at their free values and no twist. Freeing the mean
# strain would add a uniform offset change. Only the deformation-potential part
# of the offset is computed; a comparable piezoelectric part is left out.
to_ev = 1e-18 / constants.e            # N/m to eV/nm^2
stiff_newton, shear_newton, registry_range = 140.0, 50.0, 0.05
stiff, shear = stiff_newton * to_ev, shear_newton * to_ev
V_registry = registry_range / 9 / (ROOT3 / 2 * a_large ** 2)
G_length = 4 * np.pi / (ROOT3 * a_large)
theta = np.array([0, 2 * np.pi / 3, 4 * np.pi / 3])
G_vec = G_length * np.column_stack([np.cos(theta), np.sin(theta)])


def relax(V):
    """Return div u on the moire grid and the energy per area."""
    n = 36
    x, y = np.meshgrid(np.arange(n) / n, np.arange(n) / n, indexing="ij")
    phase0 = 2 * np.pi * np.array([x, y, -x - y])
    p, q = np.meshgrid(np.fft.fftfreq(n, 1 / n), np.fft.fftfreq(n, 1 / n),
                       indexing="ij")
    k = delta * (G_vec[0][:, None, None] * p + G_vec[1][:, None, None] * q)
    k2 = (k ** 2).sum(axis=0)
    k2[0, 0] = 1.0
    u = np.zeros((2, n, n))
    for _ in range(1500):
        phase = phase0 + np.einsum("jc,cxy->jxy", G_vec, u)
        force = 2 * V * np.einsum("jc,jxy->cxy", G_vec, np.sin(phase))
        fk = np.fft.fft2(force)
        along = k * (k * fk).sum(axis=0) / k2
        uk = 2 * (along / stiff + (fk - along) / shear) / k2
        uk[:, 0, 0] = 0
        step = np.fft.ifft2(uk).real - u
        u = u + 0.2 * step
    assert np.abs(step).max() < 1e-6
    uk = np.fft.fft2(u)
    div_k = (k * uk).sum(axis=0)
    curl_k = k[0] * uk[1] - k[1] * uk[0]
    elastic = (stiff * np.abs(div_k) ** 2
               + shear * np.abs(curl_k) ** 2).sum() / 4 / n ** 4
    phase = phase0 + np.einsum("jc,cxy->jxy", G_vec, u)
    registry = 2 * V * np.cos(phase).sum(axis=0).mean()
    return np.fft.ifft2(1j * div_k).real, elastic + registry


weak = V_registry / 200
weak_div, _ = relax(weak)
for index, cos_sum in ((12, -1.5), (0, 3.0)):
    formula = 4 * weak * cos_sum / (stiff * delta)
    assert abs(weak_div[index, index] / formula - 1) < 0.03
div_u, relaxed_energy = relax(V_registry)
locked_energy = -3 * V_registry + (stiff - shear) * delta ** 2
assert relaxed_energy < locked_energy
best, worst = div_u[12, 12], div_u[0, 0]
print(f"stiffness C, shear: {stiff_newton:.0f}, {shear_newton:.0f} N/m; "
      f"registry range {registry_range:.3f} eV/cell")
print(f"energy, aligned moire relaxed at fixed mean lattice constants: {relaxed_energy:+.4f}; "
      f"locked, strain shared: {locked_energy:+.4f} eV/nm^2")
linear_best = -6 * V_registry / (stiff * delta)
print(f"div u at best stacking: linear {100*linear_best:+.2f} %, "
      f"full {100*best:+.2f} %; locked {-200*delta:+.2f} %")
print(f"local cond offset change, deformation potential only, fixed mean lattice constants, best stacking: {D_cond*best:+.4f} eV; "
      f"worst: {D_cond*worst:+.4f} eV")
print(f" rms over the moire cell: {abs(D_cond)*div_u.std():.4f} eV")

# Sizes of some effects left out of the linear estimate
bond_sum = -2 * D_cond / decay_power
second_order = (bond_sum * ((1 + delta) ** -decay_power - 1)
                - 2 * D_cond * delta)
dipole_step = 0.05
thermal = constants.k * 300 / constants.e
print(f"second-order cond shift of stretched S (model): "
      f"{second_order:+.4f} eV")
print(f"level repulsion at 0.2 eV, coupling {coupling:.3f} eV: "
      f"{coupling**2/offset_size:.6f} eV per edge")
print(f"change of a {dipole_step:.2f} eV dipole step by 4 % area: "
      f"{dipole_step*2*delta:.4f} eV")
print(f"thermal energy at 300 K: {thermal:.4f} eV")
print("finished without a failed check")
```

It prints:

```
free lattice constants S, L: 0.3200, 0.3264 nm
deformation potentials cond, val: -6.0, -2.0 eV
model free edges of S, cond, val: -4.2, -6.0 eV
strain if S is forced: 2.000 %; if L: -1.961 %
cond edge shift, S stretched: -0.2400 eV; L compressed: +0.2353 eV
val edge shift, S stretched: -0.0800 eV; L compressed: +0.0784 eV
gap shift of stretched S: -0.1600 eV
cond shift / offset: 1.20; val: 0.40
strain giving a 0.2 eV cond shift: 1.67 %
FREE OFFSET +0.20 eV: type II, electron in S, hole in L
 51:50 cell, offsets cond, val: +0.2003, +0.2003 eV
 strain on S: linear +0.4400, +0.2800; model +0.4264, +0.2757 eV
   model alignment: type II, electron in S, hole in L
 strain on L: linear +0.4353, +0.2784; model +0.4499, +0.2835 eV
   model alignment: type II, electron in S, hole in L
 strain on both: linear +0.4376, +0.2792; model +0.4378, +0.2795 eV
   model alignment: type II, electron in S, hole in L
FREE OFFSET -0.20 eV: type II, electron in L, hole in S
 51:50 cell, offsets cond, val: -0.2003, -0.2003 eV
 strain on S: linear +0.0400, -0.1200; model +0.0286, -0.1251 eV
   model alignment: type I, electron in S, hole in S
 strain on L: linear +0.0353, -0.1216; model +0.0512, -0.1173 eV
   model alignment: type I, electron in S, hole in S
 strain on both: linear +0.0376, -0.1208; model +0.0394, -0.1213 eV
   model alignment: type I, electron in S, hole in S
unequal D test, cond D of S, L: -6.0, -4.0 eV
 strain on S: offset error linear +0.2400, model +0.2264 eV
 strain on L: offset error linear +0.1569, model +0.1667 eV
 strain on both: offset error linear +0.1984, model +0.1974 eV
rotated cell S(4, 2), L(3, 3): twist 10.89 deg, 165 atoms
 residual strain on L -0.162 %, cond offset error: linear +0.0194, model +0.0197 eV
unrotated 51:50 cell: 15303 atoms, period 16.32 nm
second valley, linear law: 0.10 eV above, D = -2.0 eV, crossing at -1.25 %
 cond edge shift of compressed L with it: +0.1784 eV; offset -0.2 becomes -0.0216 eV
stiffness C, shear: 140, 50 N/m; registry range 0.050 eV/cell
energy, aligned moire relaxed at fixed mean lattice constants: -0.0480; locked, strain shared: +0.0441 eV/nm^2
div u at best stacking: linear -2.07 %, full -1.40 %; locked -4.00 %
local cond offset change, deformation potential only, fixed mean lattice constants, best stacking: +0.0841 eV; worst: -0.2434 eV
 rms over the moire cell: 0.0750 eV
second-order cond shift of stretched S (model): +0.0138 eV
level repulsion at 0.2 eV, coupling 0.005 eV: 0.000125 eV per edge
change of a 0.05 eV dipole step by 4 % area: 0.0020 eV
thermal energy at 300 K: 0.0259 eV
finished without a failed check
```
